# In-plane hopping sign and the slowest decay in a tunnel barrier: a program that tests the result

```python
"""
Result under test: for one orbital per site of a simple cubic lattice with
nearest-neighbour hopping only (t_diag = 0), at an energy E below the band,
the amplitude decay rate kappa obeys
    cosh(kappa a) = (-2 t_par c - E) / (2 |t_z|),  c = cos(kx a) + cos(ky a),
so the slowest decay is at the zone centre for t_par > 0 and at the zone
corner for t_par < 0.
Symbols: a lattice spacing; -t_par in-plane hopping; -t_z hopping between
layers; -t_diag diagonal hopping between layers; on-site energy zero.
Energies in eV, lengths in nm.
"""
import numpy as np
from scipy import constants as const

# ---------- inputs (rough regime of an SiO2 tunnel oxide) ----------
a = 0.30
t = 0.80
depth = 3.0
layers = 5
gamma = 1.0             # electrode coupling, the same for every wave vector
k_fermi = 5.0           # radius of the electrode disc, 1/nm
bias = 0.30             # volt
eps_optical = 2.1       # rough
gap = 9.0               # rough, eV
breakdown = 10.0        # rough, MV/cm
disorder = 0.5          # on-site energies uniform in +-disorder, eV
temperature = 300.0
energy = -4 * t - 2 * t - depth
thickness = layers * a
kT = const.k * temperature / const.e

# ---------- real-space lattice, periodic in the plane ----------
L = 6
sites = L * L
ring = np.roll(np.eye(L), 1, axis=0)
ring = ring + ring.T
neighbours = np.kron(ring, np.eye(L)) + np.kron(np.eye(L), ring)
index = np.arange(L)
fourier = np.exp(2j * np.pi * np.outer(index, index) / L) / np.sqrt(L)
waves = np.kron(fourier, fourier)
cosine = np.cos(2 * np.pi * index / L)
cos_sums = (cosine[:, None] + cosine[None, :]).ravel()
CENTRE, EDGE, CORNER = 0, 3 * L, 3 * L + 3


def lattice_hamiltonian(n, t_par, t_z, t_diag=0.0, periodic=False):
    chain = np.eye(n, k=1) + np.eye(n, k=-1)
    if periodic:
        chain[0, -1] = chain[-1, 0] = 1.0
    between = t_z * np.eye(sites) + t_diag * neighbours
    return -t_par * np.kron(np.eye(n), neighbours) - np.kron(chain, between)


def lattice_decay(t_par, t_z, E, t_diag=0.0, n=12):
    """kappa*a for every in-plane wave, from the response to a face source."""
    source = np.zeros((n * sites, sites), complex)
    source[:sites] = waves
    H = lattice_hamiltonian(n, t_par, t_z, t_diag)
    response = np.linalg.solve(E * np.eye(n * sites) - H, source)
    response = response.reshape(n, sites, sites)
    amplitude = np.einsum('rk,nrk->nk', waves.conj(), response)
    rate = -np.log(np.abs(amplitude[3] / amplitude[0])) / 3
    return rate, (amplitude[1] / amplitude[0]).real


def formula_decay(c, t_par, t_z, E):
    return np.arccosh(np.abs(-2 * t_par * c - E) / (2 * abs(t_z)))


# ---------- decay law and position of the slowest decay ----------
for t_par in (t, -t, 0.3, -0.3):
    for t_z in (t, -t):
        rate, step = lattice_decay(t_par, t_z, energy)
        assert np.allclose(rate, formula_decay(cos_sums, t_par, t_z, energy),
                           atol=1e-9)
        assert np.argmin(rate) == (CENTRE if t_par > 0 else CORNER)
        assert np.all(step * t_z > 0)       # sign alternates for t_z < 0
    rate_above, _ = lattice_decay(t_par, t, -energy)
    assert np.argmin(rate_above) == (CORNER if t_par > 0 else CENTRE)

rate_plus, _ = lattice_decay(t, t, energy)
rate_minus, _ = lattice_decay(-t, t, energy)
shifted = np.roll(rate_plus.reshape(L, L), (3, 3), axis=(0, 1)).ravel()
assert np.allclose(rate_minus, shifted, atol=1e-9)

# ---------- band edges and the place of the band bottom ----------
edges = {}
for t_par, place in ((t, CENTRE), (-t, CORNER)):
    values, vectors = np.linalg.eigh(
        lattice_hamiltonian(L, t_par, t, periodic=True))
    edges[t_par] = (values[0], values[-1])
    lowest = vectors[:, 0].reshape(L, sites)
    weight = np.sum(np.abs(lowest @ waves[:, place].conj()) ** 2)
    assert abs(weight - 1) < 1e-9
assert np.allclose(edges[t], edges[-t])
assert abs(edges[t][0] - (energy + depth)) < 1e-9

# ---------- effective mass at the band bottom and parabolic estimate ----------
hbar2_over_m = const.hbar ** 2 / const.m_e / const.e * 1e18     # eV nm^2
mass = hbar2_over_m / (2 * t * a ** 2)


def reversed_band(kx, ky, kz):
    return (2 * t * (np.cos(kx * a) + np.cos(ky * a))
            - 2 * t * np.cos(kz * a))


corner_k, h = np.pi / a, 1e-2
curvature = (reversed_band(corner_k + h, corner_k, 0)
             + reversed_band(corner_k - h, corner_k, 0)
             - 2 * reversed_band(corner_k, corner_k, 0)) / h ** 2
assert abs(hbar2_over_m / curvature / mass - 1) < 1e-4
kappa_parabolic = np.sqrt(2 * mass * depth / hbar2_over_m)


# ---------- transmission of a slab at fixed in-plane wave vector ----------
def slab_transmission(c, t_par, E=energy, shifts=None, n=layers):
    level = np.atleast_1d(E + 2 * t_par * np.asarray(c, float))
    shifts = np.zeros(n) if shifts is None else shifts
    fixed = t * (np.eye(n, k=1) + np.eye(n, k=-1)) - np.diag(shifts)
    fixed = fixed.astype(complex)
    fixed[0, 0] += 0.5j * gamma
    fixed[-1, -1] += 0.5j * gamma
    green = np.linalg.inv(level[:, None, None] * np.eye(n) + fixed)
    return gamma ** 2 * np.abs(green[:, 0, -1]) ** 2


for c in (2.0, -2.0):
    thin = slab_transmission(c, -t, n=9)[0]
    thick = slab_transmission(c, -t, n=10)[0]
    assert abs(np.log(thin / thick) / 2
               - formula_decay(c, -t, t, energy)) < 1e-6
T_plus = slab_transmission([2.0, -2.0], t)
T_minus = slab_transmission([2.0, -2.0], -t)


# ---------- whole slab in real space: total transmission, disorder ----------
def open_slab(t_par, site_energies):
    n_all = layers * sites
    M = (energy * np.eye(n_all) - lattice_hamiltonian(layers, t_par, t)
         - np.diag(site_energies)).astype(complex)
    ends = np.r_[np.arange(sites), np.arange(n_all - sites, n_all)]
    M[ends, ends] += 0.5j * gamma
    return M


def outgoing(t_par, site_energies, incoming):
    source = np.zeros((layers * sites, incoming.shape[1]), complex)
    source[:sites] = incoming
    return np.linalg.solve(open_slab(t_par, site_energies), source)[-sites:]


clean = np.zeros(layers * sites)
total = {s: gamma ** 2 * np.sum(np.abs(outgoing(s, clean, waves)) ** 2)
         / sites for s in (t, -t)}
assert abs(total[t] / total[-t] - 1) < 1e-9

centre_wave = waves[:, [CENTRE]]
T_clean = gamma ** 2 * np.sum(np.abs(outgoing(-t, clean, centre_wave)) ** 2)
assert abs(T_clean / T_minus[0] - 1) < 1e-7
rng = np.random.default_rng(7)
all_out, direct_out = [], []
for _ in range(60):
    random_sites = rng.uniform(-disorder, disorder, layers * sites)
    out = outgoing(-t, random_sites, centre_wave)[:, 0]
    all_out.append(gamma ** 2 * np.sum(np.abs(out) ** 2))
    direct_out.append(gamma ** 2 * abs(waves[:, CENTRE].conj() @ out) ** 2)
disorder_gain = np.mean(all_out) / T_clean
scattered_share = 1 - np.mean(direct_out) / np.mean(all_out)
assert disorder_gain > 1

# ---------- electrode that supplies only a disc around the centre ----------
radius = np.linspace(0, k_fermi, 201)[:, None]
angle = np.linspace(0, np.pi / 2, 181)[None, :]
c_scan = np.cos(radius * np.cos(angle) * a) + np.cos(radius * np.sin(angle) * a)
scan = formula_decay(c_scan, -t, t, energy)
c_rim = 2 * np.cos(k_fermi * a / np.sqrt(2))
kappa_rim = formula_decay(c_rim, -t, t, energy) / a
where = np.unravel_index(np.argmin(scan), scan.shape)
assert where == (200, 90)
assert abs(scan.min() / a - kappa_rim) < 1e-9

node, node_weight = np.polynomial.legendre.leggauss(24)
r = 0.5 * k_fermi * (node + 1)
phi = 2 * np.pi * np.arange(64) / 64
c_disc = (np.cos(a * np.outer(r, np.cos(phi)))
          + np.cos(a * np.outer(r, np.sin(phi))))
disc_weight = np.outer(node_weight * r, np.ones(64))
disc_weight /= disc_weight.sum()
disc = {s: np.sum(disc_weight.ravel() * slab_transmission(c_disc.ravel(), s))
        for s in (t, -t)}
assert disc[t] > disc[-t]

# ---------- diagonal hopping: how much the result can bear ----------
t_diag_limit = t * t / (-energy)
below, _ = lattice_decay(-t, t, energy, 0.9 * t_diag_limit)
at_limit, _ = lattice_decay(-t, t, energy, t_diag_limit)
beyond, _ = lattice_decay(-t, t, energy, 1.1 * t_diag_limit)
assert np.argmin(below) == CORNER and np.argmin(beyond) == CENTRE
assert np.ptp(at_limit) < 1e-9

# ---------- bias and image force ----------
x = (np.arange(layers) + 0.5) * a
T_bias = slab_transmission([2.0, -2.0], -t, shifts=-bias * x / thickness)
e2 = const.e / (4 * np.pi * const.epsilon_0) * 1e9              # eV nm


def image_energy(position):
    nd = np.arange(1, 4001)[:, None] * thickness
    p = np.atleast_1d(position)[None, :]
    series = np.sum(p ** 2 / (nd * (nd ** 2 - p ** 2)), axis=0)
    return -e2 / (2 * eps_optical) * (1 / (2 * p[0]) + series)


image_middle = image_energy(thickness / 2)[0]
assert abs(image_middle + e2 * np.log(2) / (eps_optical * thickness)) < 1e-6
T_image = slab_transmission([2.0, -2.0], -t, shifts=image_energy(x))
assert T_bias[1] > T_bias[0] and T_image[1] > T_image[0]

# ---------- temperature ----------
u = np.linspace(-20, 20, 2001)
thermal_weight = 1 / (4 * np.cosh(u / 2) ** 2)
thermal_weight /= thermal_weight.sum()
T_thermal = np.sum(thermal_weight * slab_transmission(
    -2.0 * np.ones_like(u), -t, E=energy + u * kT))
thermal_gain = T_thermal / T_minus[1]
log10_over_barrier = -depth / kT / np.log(10)

# ---------- valence band, two-band estimate at the band-bottom point ----------
two_band_factor = np.sqrt(1 - depth / gap)
coupling = np.sqrt(hbar2_over_m * gap / (2 * mass))
q = 1j * two_band_factor * kappa_parabolic
two_band = np.linalg.eigvals(np.array([[0, coupling * q],
                                       [coupling * q, -gap]]))
assert np.min(np.abs(two_band + depth)) < 1e-9

# ---------- printed numbers ----------
print(f"lattice spacing a = {a:.2f} nm; |t_par| = t_z = {t:.2f} eV")
print(f"layers = {layers}; thickness = {thickness:.2f} nm")
print(f"band bottom, t_par>0 and <0 = {edges[t][0]:.3f}, {edges[-t][0]:.3f} eV")
print(f"band top, t_par>0 and <0 = {edges[t][1]:.3f}, {edges[-t][1]:.3f} eV")
print(f"depth below band = {depth:.2f} eV; energy E = {energy:.3f} eV")
print(f"effective mass at band bottom = {mass:.3f} electron masses")
for name, rate in (("t_par>0", rate_plus), ("t_par<0", rate_minus)):
    for place, i in (("centre", CENTRE), ("edge", EDGE), ("corner", CORNER)):
        print(f"{name} {place}: cosh(kappa a) = {np.cosh(rate[i]):.3f}, "
              f"kappa a = {rate[i]:.4f}, kappa = {rate[i] / a:.3f} 1/nm")
print(f"parabolic kappa at band-bottom point = {kappa_parabolic:.3f} 1/nm")
exponential_ratio = np.exp(2 * layers * (rate_minus[CENTRE] - rate_minus[CORNER]))
print(f"exp(2 N a difference of kappa) = {exponential_ratio:.0f}")
print(f"electrode coupling gamma = {gamma:.2f} eV")
print(f"t_par>0 transmission: centre {T_plus[0]:.3e}, corner {T_plus[1]:.3e}")
print(f"t_par<0 transmission: centre {T_minus[0]:.3e}, corner {T_minus[1]:.3e}")
print(f"t_par<0 corner/centre transmission = {T_minus[1] / T_minus[0]:.0f}")
print(f"mean over 6x6 wave vectors: t_par>0 {total[t]:.3e}, "
      f"t_par<0 {total[-t]:.3e}")
print(f"electrode disc radius = {k_fermi:.2f} 1/nm; "
      f"zone corner component pi/a = {np.pi / a:.2f} 1/nm")
print(f"t_par<0 slowest kappa in disc (diagonal rim) = {kappa_rim:.3f} 1/nm")
print(f"disc-averaged transmission: t_par>0 {disc[t]:.3e}, "
      f"t_par<0 {disc[-t]:.3e}, ratio {disc[t] / disc[-t]:.0f}")
print(f"diagonal hopping limit = {t_diag_limit:.4f} eV "
      f"= {t_diag_limit / t:.4f} t_z")
print(f"at that limit kappa everywhere = {at_limit[0] / a:.3f} 1/nm")
print(f"bias = {bias:.2f} V; field = {10 * bias / thickness:.2f} MV/cm")
print(f"rough breakdown field = {breakdown:.0f} MV/cm, "
      f"reached at {breakdown * thickness / 10:.2f} V")
print(f"bias raises transmission (t_par<0): centre x{T_bias[0] / T_minus[0]:.3f}, "
      f"corner x{T_bias[1] / T_minus[1]:.3f}")
print(f"rough optical dielectric constant = {eps_optical:.1f}")
print(f"image energy: mid-barrier {image_middle:.3f} eV, "
      f"first layer {image_energy(x)[0]:.3f} eV")
print(f"image force raises transmission (t_par<0): "
      f"centre x{T_image[0] / T_minus[0]:.2f}, "
      f"corner x{T_image[1] / T_minus[1]:.2f}")
print(f"corner/centre ratio with image force = {T_image[1] / T_image[0]:.0f}")
print(f"temperature = {temperature:.0f} K; kT = {kT:.5f} eV")
print(f"thermal smearing raises corner transmission x{thermal_gain:.4f}")
print(f"log10 of Boltzmann factor over barrier = {log10_over_barrier:.1f}")
print(f"rough gap = {gap:.1f} eV; two-band factor on parabolic kappa "
      f"= {two_band_factor:.3f}")
print(f"disorder: site energies uniform in +-{disorder:.2f} eV, 60 samples")
print(f"disorder raises centre-fed transmission (t_par<0) x{disorder_gain:.2f}")
print(f"share leaving with changed wave vector = {scattered_share:.2f}")
print("checks complete")
```

Running it gives:

```
lattice spacing a = 0.30 nm; |t_par| = t_z = 0.80 eV
layers = 5; thickness = 1.50 nm
band bottom, t_par>0 and <0 = -4.800, -4.800 eV
band top, t_par>0 and <0 = 4.800, 4.800 eV
depth below band = 3.00 eV; energy E = -7.800 eV
effective mass at band bottom = 0.529 electron masses
t_par>0 centre: cosh(kappa a) = 2.875, kappa a = 1.7175, kappa = 5.725 1/nm
t_par>0 edge: cosh(kappa a) = 4.875, kappa a = 2.2666, kappa = 7.555 1/nm
t_par>0 corner: cosh(kappa a) = 6.875, kappa a = 2.6157, kappa = 8.719 1/nm
t_par<0 centre: cosh(kappa a) = 6.875, kappa a = 2.6157, kappa = 8.719 1/nm
t_par<0 edge: cosh(kappa a) = 4.875, kappa a = 2.2666, kappa = 7.555 1/nm
t_par<0 corner: cosh(kappa a) = 2.875, kappa a = 1.7175, kappa = 5.725 1/nm
parabolic kappa at band-bottom point = 6.455 1/nm
exp(2 N a difference of kappa) = 7961
electrode coupling gamma = 1.00 eV
t_par>0 transmission: centre 4.961e-08, corner 6.722e-12
t_par<0 transmission: centre 6.722e-12, corner 4.961e-08
t_par<0 corner/centre transmission = 7381
mean over 6x6 wave vectors: t_par>0 2.817e-09, t_par<0 2.817e-09
electrode disc radius = 5.00 1/nm; zone corner component pi/a = 10.47 1/nm
t_par<0 slowest kappa in disc (diagonal rim) = 8.175 1/nm
disc-averaged transmission: t_par>0 1.361e-08, t_par<0 1.634e-11, ratio 833
diagonal hopping limit = 0.0821 eV = 0.1026 t_z
at that limit kappa everywhere = 7.555 1/nm
bias = 0.30 V; field = 2.00 MV/cm
rough breakdown field = 10 MV/cm, reached at 1.50 V
bias raises transmission (t_par<0): centre x1.149, corner x1.419
rough optical dielectric constant = 2.1
image energy: mid-barrier -0.317 eV, first layer -1.146 eV
image force raises transmission (t_par<0): centre x1.92, corner x5.60
corner/centre ratio with image force = 21517
temperature = 300 K; kT = 0.02585 eV
thermal smearing raises corner transmission x1.0063
log10 of Boltzmann factor over barrier = -50.4
rough gap = 9.0 eV; two-band factor on parabolic kappa = 0.816
disorder: site energies uniform in +-0.50 eV, 60 samples
disorder raises centre-fed transmission (t_par<0) x1.42
share leaving with changed wave vector = 0.29
checks complete
```
